Transmission through Single and Random Dimer Impurities in a Tight-Binding Chain

**Problem**

An electron moves on an infinite chain of sites with one orbital per site. Neighbouring sites are coupled by the hopping −J, with J > 0 real, and every host site has energy ε_a. A dimer is a pair of adjacent sites whose energy is ε_b = ε_a + Δ, with Δ ≠ 0. All hoppings keep the value −J.

(a) At which energies in the host band, if any, does one dimer transmit perfectly?

(b) Dimers are now placed at random. Reading along the chain, the next element is a dimer with probability q and a single host site with probability 1 − q. What happens to the transmission of a section of L sites between clean host leads?

(c) How many states of that section extend across it?

Take J = 20.48 meV, Δ = 20.28 meV, q = 0.2 and L = 200. These values describe a semiconductor superlattice in which each site is a quantum well; their origin is given at the end. There is one electron, at zero temperature, without interactions or loss of phase.

**First estimate by scaling**

The clean chain has plane waves e^{ikn} with

E = ε_a − 2J cos k, 0 < k < π.

Their velocity is 2J sin k/ħ sites per unit time, positive in this range, so e^{ikn} moves to the right. One impurity site can reflect appreciably when Δ is comparable with ħ times this velocity. Setting sin k ~ 1 gives the reflection probability

R ~ (Δ/2J)² = (20.28/40.96)² ≈ 0.245.

An element of the chain has 1 + q sites on average, of which 2q are impurity sites, so the impurity concentration is

c = 2q/(1 + q) = 0.4/1.2 = 1/3.

The section holds about 67 impurity sites. If they reflected independently,

ln T ~ −67 × 0.245 ≈ −16,

and the section would be opaque.

This ignores the fact that the impurities come in pairs. To first order in Δ, the waves reflected by two adjacent sites differ by the phase 2k, the extra path there and back. Their sum carries the factor 1 + e^{2ik}, whose squared modulus is 4cos²k = (E − ε_a)²/J². With the reflection amplitude Δ/(2J sin k) for each site,

R_dimer ≈ Δ²(E − ε_a)²/(4J⁴ sin²k).

This vanishes at the band centre E = ε_a. But Δ is about as large as J, so waves bouncing between the two sites matter. The estimate cannot say whether the zero survives them, nor place it more closely than to within an energy of order Δ.

Suppose that a zero survives. At a distance δ from it the reflection amplitude should be of order δ/J, since Δ ~ J. The section holds Lq/(1 + q) ≈ 33 dimers, and it stays transparent while 33(δ/J)² ≲ 1:

δ ~ 20.48 meV/√33.3 ≈ 3.5 meV.

With a level spacing of about 4J/L ≈ 0.41 meV, the window of width 2δ would hold about 17 states.

**Exact solution for one dimer**

The equation at site n is

Eψ_n = ε_nψ_n − J(ψ_{n+1} + ψ_{n−1}).

Solving for ψ_{n+1} gives

ψ_{n+1} = x_nψ_n − ψ_{n−1}, x_n = (ε_n − E)/J.

On host sites x_n = 2cos k. Put the dimer on sites 0 and 1, and write x = (ε_b − E)/J for both. For a wave arriving from the left,

ψ_n = e^{ikn} + r e^{−ikn} for n ≤ 0,
ψ_n = τe^{ikn} for n ≥ 1.

These forms include the dimer sites themselves. The equation at host site −1 fixes ψ_0 as the continuation of the left-hand wave, and the equation at host site 2 does the same for ψ_1 from the right.

At E = ε_b we have x = 0, and the two dimer equations reduce to

ψ_1 = −ψ_{−1}, ψ_2 = −ψ_0.

Inserting the waves gives

τe^{ik} = −(e^{−ik} + r e^{ik}),
τe^{2ik} = −(1 + r).

Multiply the first line by e^{ik} and subtract the second. The left side vanishes, leaving r(1 − e^{2ik}) = 0. Inside the band e^{2ik} ≠ 1, so

r = 0, τ = −e^{−2ik}, T = |τ|² = 1.

The wave leaves the dimer as if the two sites had been cut out and the sign reversed. The result requires a propagating wave at ε_b, hence |Δ| < 2J. Here |Δ|/2J = 0.495.

To see whether other energies share this property, keep x general and work back from the right. Let s = ψ_1 = τe^{ik}, so that ψ_2 = s e^{ik}, and define y = x − e^{ik}. The equations at sites 1 and 0 give

ψ_0 = xψ_1 − ψ_2 = sy,
ψ_{−1} = xψ_0 − ψ_1 = s(xy − 1).

On the left these same quantities are

1 + r = sy,
e^{−ik} + r e^{ik} = s(xy − 1).

Multiply the first by e^{−ik} and subtract the second, so that the incident wave drops out:

−2i r sin k = s[1 − y(x − e^{−ik})].

Since y(x − e^{−ik}) = (x − e^{ik})(x − e^{−ik}) = x² − 2x cos k + 1, this becomes

−2i r sin k = s x(2cos k − x).

The last bracket does not depend on energy:

2cos k − x = (ε_a − E)/J − (ε_b − E)/J = −Δ/J.

Because |s| = |τ|, taking squared moduli gives

|r|²/|τ|² = x²Δ²/(4J² sin²k) = Δ²(E − ε_b)²/(4J⁴ sin²k).

The leads are identical, so current conservation reads |r|² + |τ|² = 1. With 4J² sin²k = 4J² − (E − ε_a)²,

T(E) = 1/{1 + Δ²(E − ε_b)²/[J²(4J² − (E − ε_a)²)]}.

For Δ ≠ 0 this equals 1 inside the band at E = ε_b and nowhere else. If |Δ| > 2J, that energy lies outside the band and no band energy transmits perfectly. For Δ = 2.5J the largest value found on a fine energy grid is 0.22. The case |Δ| = 2J puts the resonance at the band edge, where the velocity vanishes, and is excluded.

**A single impurity, for contrast**

With one impurity at site 0, ψ_0 = 1 + r = τ. Its site equation is

τe^{ik} = xτ − e^{−ik} − r e^{ik}.

Substituting r = τ − 1 and collecting terms,

τ(2e^{ik} − x) = 2i sin k.

Here 2e^{ik} − x = (2cos k − x) + 2i sin k = −Δ/J + 2i sin k, so

T = 4sin²k/(4sin²k + Δ²/J²).

This stays below 1 throughout the band. At E = ε_b, where 4sin²k = 4 − Δ²/J², it is 1 − Δ²/4J² = 0.755. An electron at the impurity's own level is therefore reflected with probability 0.245 by one site and not at all by two.

**Random dimers at and near the resonance**

At E = ε_b each dimer carries the pair (ψ_n, ψ_{n−1}) into minus itself. This holds for any incoming pair, so it can be applied to one dimer after another. Every arrangement of whole dimers has T = 1, including arrangements with touching dimers. The incident wave keeps the same |ψ| on every site.

Now let E = ε_b + δ with small δ, so x = −δ/J. Let k₀ be the wave number at ε_b. Then cos k₀ = −Δ/2J and 2J sin k₀ = √(4J² − Δ²). To leading order one dimer reflects

R₁ = Δ²δ²/[J²(4J² − Δ²)].

The waves reflected by different dimers interfere. A round trip across a dimer at resonance multiplies the wave by (−1)² = 1, so only the host sites in between contribute phase. The number h of host sites between successive dimers has probability q(1 − q)^h. With z = e^{2ik₀}, the mean phase factor for one gap is

g = Σ_h q(1 − q)^h z^h = q/[1 − (1 − q)z].

Dimers separated by m gaps contribute g^m and its conjugate. The mean reflection per dimer is therefore R₁ times

1 + 2Re Σ_{m≥1} g^m = 1 + 2Re[g/(1 − g)] = 1 + 2Re{q/[(1 − q)(1 − z)]}.

Since 1 − z = −2i sin k₀ e^{ik₀}, the real part of 1/(1 − z) is 1/2. The factor becomes 1 + q/(1 − q) = 1/(1 − q). There are q/(1 + q) dimers per site, so the reflection per site is

1/ℓ = R₁q/(1 − q²).

For a long section, join blocks that each reflect weakly but contain many dimers. Two blocks combine as

T = T₁T₂/|1 − a e^{iφ}|², |a| < 1,

where φ is the phase of a round trip between them. If φ is uniformly distributed, the average of ln|1 − a e^{iφ}|² is zero, because every term of its power series averages to zero. The logarithms then add:

⟨ln T⟩ = −L/ℓ.

The uniform phase is an assumption, and simulation tests it below.

Count a state as extended if ℓ ≥ L. Setting ℓ = L gives the half-width of the window:

δ_L = [J√(4J² − Δ²)/|Δ|] √[(1 − q²)/(qL)].

The number of states follows from the phase of the wave, since one new level appears each time the phase accumulated along the section grows by π. A host site contributes dk/dE = 1/(2J sin k₀). For a dimer, the two-site step to first order in x is

(ψ_2, ψ_1) = −(ψ_0, ψ_{−1}) + x(−ψ_{−1}, ψ_0).

Apply this to the right-moving pair (e^{ik}, 1). The correction is x(−1, e^{ik}). Write (−1, e^{ik}) = α(e^{ik}, 1) + β(e^{−ik}, 1). Then αe^{ik} + βe^{−ik} = −1 and α + β = e^{ik}. Subtracting e^{−ik} times the second equation from the first gives 2iα sin k = −2, so α = i/sin k. The transmitted factor is −(1 − ix/sin k), with extra phase −x/sin k = δ/(J sin k). A dimer thus contributes as much phase per unit energy as two host sites. The reflected part β shifts the phase with either sign and averages out for uniform phases. The density of states per site at ε_b is that of the clean chain,

1/(2πJ sin k₀) = 1/[π√(4J² − Δ²)],

and multiplying by 2δ_L L gives

N_ext = (2/π)(J/|Δ|)√[(1 − q²)L/q].

The number of extended states grows as √L, while their share of all L states falls as 1/√L. In an infinite chain ℓ diverges as 1/δ² at ε_b and is finite at any small δ ≠ 0. The delocalization belongs to one isolated energy, not to a band of energies.

**Numbers**

With √(4J² − Δ²) = 35.6 meV,

δ_L = (20.48 × 35.6/20.28) × √(0.96/40) ≈ 5.57 meV,
N_ext = 0.637 × 1.010 × √960 ≈ 19.9.

Simulated chains of 200 sites give ⟨ln T⟩ = −0.77 at the lower edge of this window and −1.31 at the upper, where the law says −1 for both. The window is 0.27J wide on each side, so leading order in δ is only fair. The full one-dimer formula has 4J² − (E − ε_a)² in place of 4J² − Δ². This changes the two values to about −0.87 and −1.25, which covers most of the asymmetry; the rest is not derived here. At L = 4000 the half-width is 1.245 meV. The mean over both edges is then −0.997, and the window holds 89.1 levels on average, as the law predicts.

**Comparison of the two**

The first-order estimate for one dimer has the right form, with one change: the exact |r|²/|τ|² contains E − ε_b where the estimate of R has E − ε_a. Multiple scattering moves the zero by Δ without removing it. At E = ε_b the estimate would give a reflection of 0.32 instead of zero.

The scaling window of 3.5 meV and its 17 states compare with 5.57 meV and 19.9. The power of L was right, and the missing factors were of order one.

The estimate ln T ~ −16 fails completely for dimers at ε_b, where ln T = 0. It is reasonable for unpaired impurities at the same concentration, for which simulation gives −11.6, a typical T of about 10⁻⁵. Most of the difference arises because the average impurity potential cΔ merely shifts the band. Only the fluctuation, of variance c(1 − c)Δ², scatters. Measured from the shifted band centre the energy is (1 − c)Δ = 13.5 meV, and

ln T ≈ −200 × (2/9) × 20.28²/(40.96² − 13.5²) ≈ −12.

**The superlattice behind the parameters**

The parameters follow from rough typical values for GaAs wells between AlGaAs barriers: mass 0.067 electron masses, barriers 0.30 eV high and 3.0 nm thick, host wells 3.0 nm and dimer wells 2.6 nm wide. J is a quarter of the host miniband width, (203.45 − 121.54)/4 meV. The energies ε_a = 152.7 meV and ε_b = 173.0 meV are the energies at which the cell matrix of each pure lattice has zero trace.

The chain model leaves out second-neighbour hopping, about 12% of J in size, and the larger hopping between the narrower wells (25.5 meV in a lattice made of them alone). Neither destroys the resonance. In the continuous structure a matrix N, real and of determinant 1, carries the wavefunction and its slope divided by the mass across one cell. Such a matrix obeys N² − (tr N)N + I = 0, so N² = −I wherever tr N = 0. Two identical cells are then transparent if that energy lies in the host miniband. Away from resonance the model is less accurate: 10 meV above ε_b it gives T = 0.89 for one dimer, against 0.95 in the continuous structure. Because the continuous structure reflects less, its window for 200 cells is wider than the chain's 5.57 meV, by roughly 30%. Rough heavier masses (0.075 in the wells, 0.092 in the barriers) move ε_b to 156 meV and J to 13 meV, again with T = 1. The window is far more sensitive: with these masses the chain formula gives a half-width of only 1.9 meV and about 14 extended states (the continuous structure, to leading order in δ, about 2.8 meV and 15 states), so the values 5.57 meV and 19.9 belong to the assumed masses.

Real structures break the assumption of identical wells. The chosen widths are themselves idealized: 3.0 nm and 2.6 nm differ by about 1.4 monolayers, whereas a uniform well contains a whole number of them. With the mass 0.067 and a monolayer of 0.283 nm, wells of 11 and 9 monolayers also satisfy |Δ| < 2J. The chain formula then gives a half-width of 2.8 meV, but it is a poor guide at this larger Δ: the continuous structure gives about 4.5 meV to leading order in δ. With the heavier masses the same pair has |Δ|/2J = 1.08 and falls outside the chain's condition. Wells of 11 and 10 monolayers with the mass 0.067 give a wider chain window, about 8 meV. Independent site-energy errors of rms size w each reflect w²/(4J² − Δ²) at resonance, since |ψ| is the same on every site, so for weak disorder

ℓ = (4J² − Δ²)/w².

A host well thinner by one monolayer, roughly 0.28 nm, shifts its level by 13.8 meV (a dimer well by 16.4 meV); take the host value. Errors of that rms size would reduce ℓ to about 7 cells. Keeping ℓ ≥ 200 cells requires w below 2.5 meV, or about 0.05 nm rms in width, averaged over the area that the electron samples.

Temperature matters as well. At 300 K, kT = 26 meV exceeds the window, and a rough scattering time of 0.3 ps lets the electron cross only about 16 cells at the chain model's velocity, whereas the full 1.2 μm takes 3.7 ps. At 4 K, kT is 0.34 meV and fits inside the window. Cooling alone does not guarantee coherent transport, however: ε_b lies 51 meV above the bottom of the host miniband, more than the optical phonon energy of GaAs, about 36 meV. Unless the lower states are filled, the electron can emit such a phonon and lose its phase. The applied field must also stay well below 0.09 kV/cm, at which the voltage drop equals the full window.

The main values are in the numerical output below.

Computed values

```
Input mass 0.067 m_e, barrier 0.30 eV, 3.0 nm thick
Input wells: host 3.0 nm, dimer 2.6 nm
Input chain: L = 200 cells, q = 0.2
Host miniband bottom, top: 121.54, 203.45 meV
eps_a = 152.68 meV, eps_b = 172.96 meV
delta = 20.28 meV, J = 20.48 meV
|delta|/(2J) = 0.4951, k at resonance = 2.0888 rad
T of one dimer at eps_b = 1.0000000000
T of one single impurity at eps_b = 0.7548
Largest in-band T of a dimer with delta = 2.5 J: 0.2215
T of a random-dimer chain of 300 sites at eps_b = 1.0000000000
Concentration of b sites = 0.3333
Unpaired impurities, L = 200: mean ln T = -11.57
Unpaired impurities, typical T = 9.41e-06
Window half-width, L = 200: 5.567 meV
Extended states, L = 200: 19.9
Simulated mean ln T at lower window edge: -0.773
Simulated mean ln T at upper window edge: -1.307
Test L = 4000: window half-width 1.245 meV
Test L = 4000: edge mean ln T = -0.997 (law: -1)
Test L = 4000: levels counted 89.1, law 89.1
Test L = 4000: site disorder 0.563 meV rms, mean ln T = -0.995 (law: -1)
Continuous superlattice: dimer T at eps_b = 1.0000000000
Continuous superlattice: single b cell T = 0.8055
Continuous superlattice: random dimers T = 1.00000000
T at eps_b - 10 meV: tight binding 0.9413, continuous 0.9570
T at eps_b + 10 meV: tight binding 0.8858, continuous 0.9459
Second-neighbour J2 = -2.453 meV, J2/J = -0.1198
J of the all-b lattice = 25.49 meV
Heavier masses (rough): well 0.075, barrier 0.092 m_e
Heavier masses: eps_b = 155.65 meV, J = 12.95 meV, T = 1.00000000
Level shift for a well thinner by 0.28 nm: 13.83 meV
ell for site disorder of that rms size: 6.6 cells
Site disorder giving ell = L: 2.516 meV rms
Same as well-width rms (linear estimate): 0.0510 nm
kT at 4 K = 0.345 meV, at 300 K = 25.85 meV
Mean structure length = 1173 nm
Field whose total drop equals the full window: 0.0949 kV/cm
Ballistic transit time = 3.70 ps
Cells crossed in a rough scattering time 0.3 ps: 16.2
```
